# Why one transition state can lead to two precursor products: test program

```python
# RESULT UNDER TEST: one transition state (TS1) is joined to two products by
# strictly downhill paths when the valley beyond it turns into a ridge at a
# valley-ridge inflection (VRI). The steepest-descent path itself does not fork.
#   V/E = (s^2-1)^2 + kappa/2 (1-s/s_v) r^2 + gamma/4 r^4 - eta s^2 r
# s = x/a: progress coordinate; r = y/a: transverse coordinate; E: energy scale;
# a: length scale; s_v: place of the VRI for eta = 0; eta: tilt that breaks the
# mirror symmetry. Both coordinates have mass mu; time unit tau = a sqrt(mu/E).
# TS2 is the lower saddle between the products P+ (r > 0) and P- (r < 0).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.ndimage import label
from scipy.optimize import fsolve, minimize_scalar
from scipy.special import expit

kappa, gamma, s_v, tilt = 4.0, 8.0, 0.5, 0.2
energy_eV, length_nm, mass_u = 1.0, 0.1, 12.0
temperature, pressure_torr = 600.0, 1.0
cross_section_nm2, carrier_mass_u, relaxation_fs = 1.0, 28.0, 200.0


def potential(s, r, eta):
    return ((s * s - 1)**2 + 0.5 * kappa * (1 - s / s_v) * r * r
            + 0.25 * gamma * r**4 - eta * s * s * r)


def gradient(s, r, eta):
    return (4 * s * (s * s - 1) - 0.5 * kappa / s_v * r * r - 2 * eta * s * r,
            r * (kappa * (1 - s / s_v) + gamma * r * r) - eta * s * s)


def hessian(s, r, eta):
    mixed = -kappa / s_v * r - 2 * eta * s
    return np.array([[12 * s * s - 4 - 2 * eta * r, mixed],
                     [mixed, kappa * (1 - s / s_v) + 3 * gamma * r * r]])


# Hand-written derivatives against symbolic differentiation of the potential.
S, R = sp.symbols("s r", real=True)
V_symbolic = potential(S, R, tilt)
for point in [(0.37, -0.61), (1.21, 0.83), (-0.7, 0.2)]:
    values = {S: point[0], R: point[1]}
    g_ref = [float(sp.diff(V_symbolic, q).subs(values)) for q in (S, R)]
    h_ref = [[float(sp.diff(V_symbolic, q, w).subs(values)) for w in (S, R)]
             for q in (S, R)]
    assert np.allclose(gradient(*point, tilt), g_ref, atol=1e-11)
    assert np.allclose(hessian(*point, tilt), h_ref, atol=1e-11)


def stationary_points(eta):
    """All real stationary points, by elimination of s from the gradient."""
    V = sp.expand(sp.nsimplify(potential(S, R, eta), rational=True))
    eliminated = sp.resultant(sp.diff(V, S), sp.diff(V, R), S)
    found = []
    for root in sp.real_roots(sp.Poly(sp.sqf_part(eliminated), R)):
        r = float(sp.N(root, 20))
        cubic = [4, 0, -4 - 2 * eta * r, -0.5 * kappa / s_v * r * r]
        for s in np.roots(cubic):
            if abs(s.imag) < 1e-7 and abs(gradient(s.real, r, eta)[1]) < 1e-7:
                found.append((float(s.real), r))
    assert len(found) == 5
    reactant = [p for p in found if p[0] < -0.5]
    first_saddle = [p for p in found if abs(p[0]) < 1e-6]
    beyond = sorted([p for p in found if p[0] > 0.5], key=lambda p: p[1])
    assert len(reactant) == 1 and len(first_saddle) == 1 and len(beyond) == 3
    points = {"R": reactant[0], "TS1": first_saddle[0],
              "P-": beyond[0], "TS2": beyond[1], "P+": beyond[2]}
    for name, p in points.items():
        negative = int(np.sum(np.linalg.eigvalsh(hessian(*p, eta)) < 0))
        assert negative == (1 if name.startswith("TS") else 0)
    return points


points = {eta: stationary_points(eta) for eta in (0.0, tilt)}
level = {eta: {name: potential(*p, eta) for name, p in points[eta].items()}
         for eta in points}

# Product position from the reduced cubic, against the elimination result.
c = kappa**2 / (2 * gamma * s_v**2)
s_product = max(np.roots([4, 0, -4 - c, c * s_v]).real)
r_product = np.sqrt(kappa * (s_product / s_v - 1) / gamma)
assert np.allclose(points[0.0]["P+"], (s_product, r_product), atol=1e-7)

# The tilt leaves TS1 unchanged through second order.
assert np.allclose(points[tilt]["TS1"], points[0.0]["TS1"], atol=1e-8)
assert abs(level[tilt]["TS1"] - level[0.0]["TS1"]) < 1e-10
assert np.allclose(hessian(*points[tilt]["TS1"], tilt),
                   hessian(*points[0.0]["TS1"], 0.0), atol=1e-7)


# General VRI condition: a Hessian null vector perpendicular to the gradient.
def vri_condition(p, eta):
    g = np.array(gradient(p[0], p[1], eta))
    normal = np.array([-g[1], g[0]]) / np.linalg.norm(g)
    return hessian(p[0], p[1], eta) @ normal


vri = {}
for eta in points:
    vri[eta] = fsolve(vri_condition, [0.45, 0.03], args=(eta,), xtol=1e-12)
    assert np.linalg.norm(vri_condition(vri[eta], eta)) < 1e-8
    assert np.linalg.norm(gradient(*vri[eta], eta)) > 0.5
assert np.allclose(vri[0.0], [s_v, 0], atol=1e-7)

# Valley floor: formula against direct minimization across the valley.
floor_s = np.linspace(s_v + 0.02, s_product, 60)
floor_V = (floor_s**2 - 1)**2 - kappa**2 * (1 - floor_s / s_v)**2 / (4 * gamma)
direct = [minimize_scalar(lambda r: potential(s, r, 0.0), bounds=(0, 2),
                          method="bounded", options={"xatol": 1e-9}).fun
          for s in floor_s]
assert np.allclose(floor_V, direct, atol=1e-8)
assert np.all(np.diff(direct) < 0)
axis_V = potential(np.linspace(0, s_v, 200), 0.0, 0.0)
assert np.all(np.diff(axis_V) < 0)

# Straight rays from TS1 to each product: downhill, with the derived slope.
ray_curvature = {}
for eta in points:
    for name in ("P+", "P-"):
        sp_, rp_ = points[eta][name]
        c2 = -2 * sp_**2 + 0.5 * kappa * rp_**2
        c4 = sp_**4 + 0.25 * gamma * rp_**4
        ray_curvature[eta, name] = c2
        t = np.linspace(0, 1, 1001)
        along = potential(t * sp_, t * rp_, eta)
        assert c2 < 0 and np.all(np.diff(along) < 0)
        u, h = np.linspace(0.05, 0.95, 19), 1e-5
        slope = (potential((u + h) * sp_, (u + h) * rp_, eta)
                 - potential((u - h) * sp_, (u - h) * rp_, eta)) / (2 * h)
        assert np.allclose(slope, 4 * c4 * u * (u - 1) * (u - c2 / (2 * c4)),
                           atol=1e-6)

# Flooding: at which energy do the wells become connected?
s_grid, r_grid = np.linspace(-1.8, 1.8, 721), np.linspace(-1.5, 1.5, 601)
for eta in points:
    surface = potential(s_grid[:, None], r_grid[None, :], eta)

    def connected(first, second, limit):
        marks, _ = label(surface < limit)
        ids = [marks[np.argmin(abs(s_grid - points[eta][n][0])),
                     np.argmin(abs(r_grid - points[eta][n][1]))]
               for n in (first, second)]
        return ids[0] > 0 and ids[0] == ids[1]

    assert not connected("P+", "P-", level[eta]["TS2"] - 0.01)
    assert connected("P+", "P-", level[eta]["TS2"] + 0.01)
    assert not connected("R", "P+", level[eta]["TS1"] - 0.01)
    assert not connected("R", "P-", level[eta]["TS1"] - 0.01)
    assert connected("R", "P+", level[eta]["TS1"] + 0.01)


# Steepest descent from TS1: on the axis, and with small side displacements.
def descend(start, eta):
    flow = solve_ivp(lambda t, p: [-g for g in gradient(p[0], p[1], eta)],
                     (0, 20), start, rtol=1e-9, atol=1e-13)
    return flow.y[:, -1]


assert np.allclose(descend([1e-3, 0.0], 0.0), points[0.0]["TS2"], atol=1e-5)
assert np.allclose(descend([1e-3, 1e-3], 0.0), points[0.0]["P+"], atol=1e-5)
assert np.allclose(descend([1e-3, -1e-3], 0.0), points[0.0]["P-"], atol=1e-5)
assert np.allclose(descend([1e-3, 0.0], tilt), points[tilt]["P+"], atol=1e-5)

# Spacing of neighbouring steepest-descent lines, full gradient vs formula.
s_line, r_start = np.linspace(0.05, 0.95, 901), 1e-5


def line_slope(s, r):
    g = gradient(s, r[0], 0.0)
    return [g[1] / g[0]]


line = solve_ivp(line_slope, (s_line[0], s_line[-1]), [r_start],
                 t_eval=s_line, rtol=1e-10, atol=1e-16)
spacing = line.y[0] / r_start
A, B = (1 - 1 / s_v) / 2, (1 + 1 / s_v) / 2
spacing_formula = ((s_line[0] / s_line)
                   * ((1 - s_line) / (1 - s_line[0]))**A
                   * ((1 + s_line) / (1 + s_line[0]))**B)**(kappa / 4)
assert np.allclose(spacing, spacing_formula, rtol=1e-5)
s_narrowest = s_line[np.argmin(spacing)]
assert abs(s_narrowest - s_v) < 0.005

# Physical scales.
joule = energy_eV * const.e
mass = mass_u * const.atomic_mass
tau_fs = length_nm * 1e-9 * np.sqrt(mass / joule) * 1e15
kT_J = const.k * temperature
kT_eV = kT_J / const.e
theta = kT_J / joule
end_time = 2000.0 / tau_fs


def trajectories(eta, damping, number, seed):
    """Thermal flux through s = 0; damping > 0 adds a Langevin heat bath."""
    rng = np.random.default_rng(seed)
    trial = rng.normal(0, np.sqrt(theta / kappa), 2 * number)
    keep = rng.random(2 * number) < np.exp(-gamma * trial**4 / (4 * theta))
    r = trial[keep][:number].copy()
    assert len(r) == number
    s = np.zeros(number)
    vs = np.sqrt(2 * theta * rng.exponential(size=number))
    vr = rng.normal(0, np.sqrt(theta), number)
    total = potential(s, r, eta) + 0.5 * (vs**2 + vr**2)
    side, entry = np.zeros(number), np.full(number, np.nan)
    dt = 0.01
    keep_v = np.exp(-damping * dt)
    kick = np.sqrt(theta * (1 - keep_v**2))
    gs, gr = gradient(s, r, eta)
    for step in range(1, int(end_time / dt) + 1):
        vs -= 0.5 * dt * gs
        vr -= 0.5 * dt * gr
        s += 0.5 * dt * vs
        r += 0.5 * dt * vr
        if damping > 0:
            vs = keep_v * vs + kick * rng.standard_normal(number)
            vr = keep_v * vr + kick * rng.standard_normal(number)
        s += 0.5 * dt * vs
        r += 0.5 * dt * vr
        gs, gr = gradient(s, r, eta)
        vs -= 0.5 * dt * gs
        vr -= 0.5 * dt * gr
        open_ = side == 0
        if open_.any():
            enters = open_ & (s > s_v) & (abs(r) > 0.5 * r_product)
            side[enters] = np.sign(r[enters])
            entry[enters] = step * dt
            side[open_ & (s < 0)] = 2      # back to the reactant side first
    if damping == 0:
        drift = potential(s, r, eta) + 0.5 * (vs**2 + vr**2) - total
        assert np.max(abs(drift)) < 0.005
    entered = abs(side) == 1
    plus, minus = np.sum(side == 1), np.sum(side == -1)
    share = plus / (plus + minus)
    final_plus = np.sum((s > 0) & (r > 0))
    final_minus = np.sum((s > 0) & (r < 0))
    return {"share": share,
            "error": np.sqrt(share * (1 - share) / (plus + minus)),
            "returned": np.mean(side == 2),
            "time": np.median(entry[entered]) * tau_fs,
            "moved": np.mean((np.sign(r) != side)[entered] | (s < 0)[entered]),
            "final": final_plus / (final_plus + final_minus),
            "final_R": np.mean(s < 0)}


count = 8000
even = trajectories(0.0, 0.0, count, 11)
uneven = trajectories(tilt, 0.0, count, 12)
damped = trajectories(tilt, tau_fs / relaxation_fs, count, 13)
assert abs(even["share"] - 0.5) < 4 * even["error"]
assert 0.5 + 4 * uneven["error"] < uneven["share"] < 0.95
assert 0.05 < damped["final"] < 0.95

# Neglected quantum effects, each computed directly and from its formula.
curvatures = np.linalg.eigvalsh(hessian(*points[0.0]["TS1"], 0.0))
quantum_eV = const.hbar * np.sqrt(abs(curvatures)) / (tau_fs * 1e-15) / const.e
u_barrier, u_side = quantum_eV / kT_eV
tunnelling = quad(lambda e: expit(2 * np.pi * e / u_barrier) * np.exp(-e),
                  -15, 40, points=[0], limit=300)[0]
assert abs(tunnelling - (u_barrier / 2) / np.sin(u_barrier / 2)) < 1e-6
n = np.arange(400)
weights = np.exp(-n * u_side)
widening = np.sum((n + 0.5) * u_side * weights) / np.sum(weights)
assert abs(widening - (u_side / 2) / np.tanh(u_side / 2)) < 1e-9

# Mean time between collisions of a heavy precursor with the carrier gas.
density = pressure_torr * const.torr / kT_J
speed = np.sqrt(8 * kT_J / (np.pi * carrier_mass_u * const.atomic_mass))
collision_ns = 1e9 / (density * cross_section_nm2 * 1e-18 * speed)
assert collision_ns * 1e6 > 100 * uneven["time"]

gap_eV = (level[tilt]["P-"] - level[tilt]["P+"]) * energy_eV
print(f"Energy scale E = {energy_eV:.2f} eV; length a = {length_nm:.2f} nm")
print(f"Mass mu = {mass_u:.1f} u; temperature = {temperature:.0f} K")
print(f"kappa = {kappa:.1f}, gamma = {gamma:.1f}, s_v = {s_v:.2f} (no unit)")
print(f"Thermal energy kT = {kT_eV:.4f} eV; time unit tau = {tau_fs:.2f} fs")
print(f"Transverse force constant at TS1 = "
      f"{kappa * energy_eV / length_nm**2:.0f} eV/nm^2")
for eta in points:
    print(f"Surface with tilt eta = {eta:.1f} (no unit): x, y, energy")
    for name in ("R", "TS1", "TS2", "P+", "P-"):
        x, y = np.array(points[eta][name]) * length_nm + 0.0
        print(f"  {name:3s}: {x:8.4f} nm, {y:8.4f} nm, "
              f"{level[eta][name] * energy_eV:8.4f} eV")
    x, y = vri[eta] * length_nm
    print(f"  VRI: {x:8.4f} nm, {y:8.4f} nm, "
          f"{potential(*vri[eta], eta) * energy_eV:8.4f} eV")
    print(f"  Ray coefficient c2 to P+, P-: {ray_curvature[eta, 'P+']:.3f}, "
          f"{ray_curvature[eta, 'P-']:.3f} (no unit)")
print(f"Line spacing r/r0 from s = {s_line[0]:.2f}: "
      f"{spacing[np.argmin(abs(s_line - s_v))]:.3f} at s_v, "
      f"{spacing[-1]:.3f} at s = {s_line[-1]:.2f}")
print(f"Lines are closest at s = {s_narrowest:.3f} (no unit)")
print(f"Trajectories per run = {count}; run length = "
      f"{end_time * tau_fs / 1000:.1f} ps")
for title, run in (("eta = 0.0", even), (f"eta = {tilt:.1f}", uneven)):
    print(f"{title}: first entry into P+ = {100 * run['share']:.1f} "
          f"+/- {100 * run['error']:.1f} % of entries")
    print(f"  back to reactant side before entry = "
          f"{100 * run['returned']:.1f} %")
    print(f"  median time from TS1 to entry = {run['time']:.0f} fs")
    print(f"  entered, but elsewhere at the end = {100 * run['moved']:.1f} %")
print(f"Tilted surface: E(P-) - E(P+) = {gap_eV:.3f} eV")
print(f"  ratio of Boltzmann factors P+/P- = {np.exp(gap_eV / kT_eV):.2e}")
print(f"  first-entry ratio P+/P- = "
      f"{uneven['share'] / (1 - uneven['share']):.2f}")
print(f"With heat bath, relaxation time {relaxation_fs:.0f} fs, tilted:")
print(f"  first entry into P+ = {100 * damped['share']:.1f} % of entries")
print(f"  P+ share of products at the end = {100 * damped['final']:.1f} %")
print(f"  on reactant side at the end = {100 * damped['final_R']:.1f} %")
print(f"Barrier quantum hbar*omega at TS1 = {1000 * quantum_eV[0]:.1f} meV")
print(f"Tunnelling factor, parabolic barrier = {tunnelling:.4f}")
print(f"Quantum/classical transverse variance at TS1 = {widening:.4f}")
print(f"Gas: {pressure_torr:.1f} Torr, cross-section {cross_section_nm2:.1f} "
      f"nm^2, carrier mass {carrier_mass_u:.0f} u")
print(f"Mean time between gas collisions = {collision_ns:.0f} ns")
print("ALL CHECKS PASSED")
```

Printed output:

```
Energy scale E = 1.00 eV; length a = 0.10 nm
Mass mu = 12.0 u; temperature = 600 K
kappa = 4.0, gamma = 8.0, s_v = 0.50 (no unit)
Thermal energy kT = 0.0517 eV; time unit tau = 35.27 fs
Transverse force constant at TS1 = 400 eV/nm^2
Surface with tilt eta = 0.0 (no unit): x, y, energy
  R  :  -0.1000 nm,   0.0000 nm,   0.0000 eV
  TS1:   0.0000 nm,   0.0000 nm,   1.0000 eV
  TS2:   0.1000 nm,   0.0000 nm,   0.0000 eV
  P+ :   0.1267 nm,   0.0876 nm,  -0.8102 eV
  P- :   0.1267 nm,  -0.0876 nm,  -0.8102 eV
  VRI:   0.0500 nm,   0.0000 nm,   0.5625 eV
  Ray coefficient c2 to P+, P-: -1.677, -1.677 (no unit)
Surface with tilt eta = 0.2 (no unit): x, y, energy
  R  :  -0.1001 nm,   0.0017 nm,  -0.0017 eV
  TS1:   0.0000 nm,   0.0000 nm,   1.0000 eV
  TS2:   0.0999 nm,  -0.0050 nm,   0.0050 eV
  P+ :   0.1323 nm,   0.0933 nm,  -1.1138 eV
  P- :   0.1212 nm,  -0.0817 nm,  -0.5500 eV
  VRI:   0.0501 nm,  -0.0021 nm,   0.5614 eV
  Ray coefficient c2 to P+, P-: -1.761, -1.603 (no unit)
Line spacing r/r0 from s = 0.05: 0.235 at s_v, 0.581 at s = 0.95
Lines are closest at s = 0.500 (no unit)
Trajectories per run = 8000; run length = 2.0 ps
eta = 0.0: first entry into P+ = 48.8 +/- 0.6 % of entries
  back to reactant side before entry = 3.4 %
  median time from TS1 to entry = 71 fs
  entered, but elsewhere at the end = 53.2 %
eta = 0.2: first entry into P+ = 63.9 +/- 0.5 % of entries
  back to reactant side before entry = 3.8 %
  median time from TS1 to entry = 71 fs
  entered, but elsewhere at the end = 53.9 %
Tilted surface: E(P-) - E(P+) = 0.564 eV
  ratio of Boltzmann factors P+/P- = 5.44e+04
  first-entry ratio P+/P- = 1.77
With heat bath, relaxation time 200 fs, tilted:
  first entry into P+ = 61.9 % of entries
  P+ share of products at the end = 70.0 %
  on reactant side at the end = 1.5 %
Barrier quantum hbar*omega at TS1 = 37.3 meV
Tunnelling factor, parabolic barrier = 1.0221
Quantum/classical transverse variance at TS1 = 1.0431
Gas: 1.0 Torr, cross-section 1.0 nm^2, carrier mass 28 u
Mean time between gas collisions = 92 ns
ALL CHECKS PASSED
```
